# The dominant thermal tunnelling energy of an inverse-cosh-squared barrier: verification in Python

```python
# Result under test: for the barrier V(x) = V0/cosh(x/a)^2 the thermal
# tunnelling flux, integrand P(E) exp(-E/kT), peaks at E* = V0 (T/T0)^2
# for T < T0, to leading semiclassical order.
# T0 = hbar*omega_b/(2 pi k), omega_b = barrier frequency, m = mass,
# A = V0/(k T0), alpha = a sqrt(2 m V0)/hbar, t = T/T0,
# eps = E/V0, u = x/a, P = transmission probability.
# kappa = quantum thermal flux divided by the classical one.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq, minimize_scalar

hbar, kB, eV = sc.hbar, sc.k, sc.e
mass = sc.m_p + sc.m_e          # hydrogen atom, binding energy ignored
V0_eV, a_nm, T = 0.20, 0.10, 50.0
V0, a = V0_eV * eV, a_nm * 1e-9
omega_b = np.sqrt(2 * V0 / (mass * a**2))
T0 = hbar * omega_b / (2 * np.pi * kB)
A = V0 / (kB * T0)
alpha = a * np.sqrt(2 * mass * V0) / hbar
t = T / T0
beta_V0 = V0 / (kB * T)
kT_eV = kB * T / eV
E_star = V0_eV * t**2


def single(u):
    return 1 / np.cosh(u)**2


# barrier frequency from the numerical curvature of the potential
h = 1e-3
curvature = V0 * (single(h) - 2 * single(0) + single(-h)) / (h * a)**2
assert abs(np.sqrt(-curvature / mass) / omega_b - 1) < 1e-5

# --- action and imaginary-time period by quadrature ---
nodes, node_weights = np.polynomial.legendre.leggauss(80)
theta = nodes * np.pi / 2


def under_barrier(shape, eps, u_max):
    """Return S/hbar and V0*period/hbar at energy eps."""
    edge = brentq(lambda u: shape(u) - eps, 0, u_max, xtol=1e-15)
    gap = shape(edge * np.sin(theta)) - eps
    du = edge * np.cos(theta) * node_weights * np.pi / 2
    action = 2 * alpha * np.sum(np.sqrt(gap) * du)
    period = alpha * np.sum(du / np.sqrt(gap))
    return action, period


for eps in (0.1, 0.3, 0.6, 0.9):
    action, period = under_barrier(single, eps, 20)
    assert abs(action / (2 * A * (1 - np.sqrt(eps))) - 1) < 1e-4
    assert abs(period / (A / np.sqrt(eps)) - 1) < 1e-4
action_star, period_star = under_barrier(single, t**2, 20)
assert abs(period_star / beta_V0 - 1) < 1e-4


# --- exact transmission: closed form and Schroedinger equation ---
def log_P(eps, al):
    y = np.pi * al * np.sqrt(eps)
    c = np.pi * np.sqrt(al**2 - 0.25)
    log_sinh2 = 2 * (y + np.log1p(-np.exp(-2 * y)) - np.log(2))
    log_cosh2 = 2 * (c + np.log1p(np.exp(-2 * c)) - np.log(2))
    return log_sinh2 - np.logaddexp(log_sinh2, log_cosh2)


def log_P_wave(eps):
    q, far = alpha * np.sqrt(eps), 12.0
    start = np.exp(1j * q * far)

    def slope(u, w):
        return [w[1], alpha**2 * (single(u) - eps) * w[0]]
    sol = solve_ivp(slope, (far, -far), [start, 1j * q * start],
                    method='DOP853', rtol=1e-10, atol=1e-12)
    psi, dpsi = sol.y[:, -1]
    return -2 * np.log(abs(psi + dpsi / (1j * q)) / 2)


for eps in (t**2, 0.9, 1.1):
    assert abs(log_P_wave(eps) - log_P(eps, alpha)) < 1e-4
d = 0.005
wave_slope = (log_P_wave(t**2 + d) - log_P_wave(t**2 - d)) / (2 * d)
assert abs(wave_slope / beta_V0 - 1) < 1e-3


# --- peak of the exact integrand by direct maximization ---
def exact_peak(al, bV0):
    res = minimize_scalar(lambda e: bV0 * e - log_P(e, al),
                          bounds=(1e-8, 1.6), method='bounded',
                          options={'xatol': 1e-12, 'maxiter': 500})
    return res.x


ratios = [0.02, 0.3, 0.5, 0.7, 0.9, 1.0, 2.0]
peaks = [exact_peak(alpha, A / r) for r in ratios]
for r, e in zip(ratios, peaks):
    root = np.sqrt(e)
    rhs = r * (1 - np.exp(log_P(e, alpha))) / np.tanh(A * root)
    assert abs(root - rhs) < 1e-5
    if 0.3 <= r <= 0.7:
        assert abs(e / r**2 - 1) < 1e-4
assert peaks[5] < 0.95 and abs(peaks[6] - 1) < 0.01
peak_T = exact_peak(alpha, beta_V0)
assert abs(peak_T / t**2 - 1) < 1e-4


# --- moments of the flux and kappa by integration ---
def flux_moments(bV0):
    e = np.linspace(1e-9, 1 + 45 / bV0, 200001)
    w = np.exp(log_P(e, alpha) - bV0 * (e - 1))
    total = simpson(w, x=e)
    mean = simpson(w * e, x=e) / total
    var = simpson(w * (e - mean)**2, x=e) / total
    return bV0 * total, mean * V0_eV, np.sqrt(var) * V0_eV


kappa, mean_E, spread_E = flux_moments(beta_V0)
kappa_wkb = 2 * np.sqrt(np.pi * A * t) * np.exp(A * (1 - t)**2 / t)
c_exact = np.pi * np.sqrt(alpha**2 - 0.25)
wkb_factor = np.exp(2 * (A - c_exact))
width = np.sqrt(2 * kT_eV * E_star)
mean_formula = E_star + 1.5 * kT_eV
spread_formula = np.sqrt(width**2 + 1.5 * kT_eV**2)
assert abs(kappa / (kappa_wkb * wkb_factor) - 1) < 0.01
assert abs(mean_E / mean_formula - 1) < 0.01
assert abs(spread_E / spread_formula - 1) < 0.03
kappa_300 = flux_moments(V0 / (kB * 300.0))[0]

# --- neglected: discrete levels and overlapping barrier tails ---
spacing_nm = 0.50
cell = spacing_nm / a_nm


def chain(u):
    return sum(single(u - n * cell) for n in range(-6, 7))


def chain_levels(n_grid):
    """Band-centre levels (units V0) in a Fourier basis."""
    u = np.arange(n_grid) * cell / n_grid
    G = 2 * np.pi * np.fft.fftfreq(n_grid, d=cell / n_grid)
    waves = np.exp(1j * np.outer(u, G)) / np.sqrt(n_grid)
    kinetic = (G + np.pi / (2 * cell))**2 / alpha**2
    H = (waves * kinetic) @ waves.conj().T + np.diag(chain(u))
    return np.linalg.eigvalsh(H)


fine, coarse = chain_levels(128), chain_levels(64)
levels = fine[fine < 1]
basis_shift = np.max(abs(levels - coarse[:len(levels)])) * V0_eV
assert basis_shift < 1e-6
chain_peak = brentq(lambda e: under_barrier(chain, e, cell / 2)[1]
                    - beta_V0, 0.15, 0.98)
S_levels = np.array([under_barrier(chain, e, cell / 2)[0]
                     for e in levels])
gaps = np.gradient(levels)
share = gaps * np.exp(-beta_V0 * levels) / (1 + np.exp(S_levels))
share /= share.sum()
busiest = int(np.argmax(share))
assert abs(levels[busiest] - chain_peak) < np.max(np.diff(levels))
T_ground = T0 * np.sqrt(levels[0])

# --- neglected: transverse zero-point energy, two modes ---
quantum_ring, quantum_cage = 0.10, 0.04     # eV, assumed rough
V0_up = V0_eV + quantum_ring - quantum_cage
scale = V0_up / V0_eV
T0_up, A_up = T0 * np.sqrt(scale), A * np.sqrt(scale)
peak_up = V0_up * exact_peak(alpha * np.sqrt(scale), beta_V0 * scale)
assert abs(peak_up / E_star - 1) < 1e-3     # height cancels
exponent = A * (2 - t)
exponent_up = A_up * (2 - T / T0_up)

# --- neglected: disorder in the barrier width ---
width_factors = (0.8, 1.2)
peaks_width = [V0_eV * exact_peak(alpha * f, beta_V0)
               for f in width_factors]
for f, e in zip(width_factors, peaks_width):
    assert abs(e / (E_star * f**2) - 1) < 0.01

# --- neglected: ohmic friction, checked with an explicit bath ---
friction = 0.2                              # in units of omega_b
slowed = np.sqrt(1 + friction**2 / 4) - friction / 2
n_bath, w_max = 1000, 50.0
dw = w_max / n_bath
w_bath = (np.arange(n_bath) + 0.5) * dw
coupling = w_bath * np.sqrt(2 * friction * dw / np.pi)
hessian = np.zeros((n_bath + 1, n_bath + 1))
hessian[0, 0] = -1 + np.sum((coupling / w_bath)**2)
hessian[0, 1:] = hessian[1:, 0] = -coupling
hessian[np.arange(1, n_bath + 1), np.arange(1, n_bath + 1)] = w_bath**2
unstable = np.sqrt(-np.linalg.eigvalsh(hessian)[0])
assert abs(unstable / slowed - 1) < 3e-3    # finite bath cutoff

print(f"barrier height V0 = {V0_eV:.2f} eV")
print(f"barrier length a = {a_nm:.2f} nm")
print(f"hydrogen mass = {mass:.4e} kg")
print(f"barrier frequency omega_b = {omega_b:.4e} rad/s")
print(f"crossover temperature T0 = {T0:.2f} K")
print(f"A = V0/(k T0) = {A:.3f}")
print(f"alpha = {alpha:.3f}")
print(f"temperature T = {T:.1f} K")
print(f"T/T0 = {t:.4f}")
print(f"thermal energy kT = {kT_eV:.6f} eV")
print(f"dominant energy E* (law) = {E_star:.5f} eV")
print(f"exact integrand peak at T = {peak_T * V0_eV:.5f} eV")
print(f"imaginary-time period hbar/kT = {hbar/(kB*T)*1e15:.1f} fs")
print(f"S/hbar at E* (quadrature) = {action_star:.3f}")
print(f"dlnP/dE * V0, wave equation = {wave_slope:.3f}")
print(f"V0/kT (classical exponent) = {beta_V0:.3f}")
print(f"A(2-T/T0) (tunnel exponent) = {exponent:.3f}")
print(f"local width sqrt(2kT E*) = {width:.5f} eV")
print(f"mean energy, formula = {mean_formula:.5f} eV")
print(f"mean energy, exact flux = {mean_E:.5f} eV")
print(f"rms spread, formula = {spread_formula:.5f} eV")
print(f"rms spread, exact flux = {spread_E:.5f} eV")
print(f"kappa, WKB formula = {kappa_wkb:.1f}")
print(f"exact/WKB factor exp(2(A-c)) = {wkb_factor:.4f}")
print(f"kappa, exact = {kappa:.1f}")
print(f"low edge T0/(2A) = {T0/(2*A):.2f} K")
print(f"top edge 1/(2A) = {1/(2*A):.4f}")
print(f"Gaussian top edge sqrt(t/(2A)) = {np.sqrt(t/(2*A)):.4f}")
for r, e in zip(ratios, peaks):
    print(f"T/T0={r:.2f}: V0(T/T0)^2={V0_eV*r*r:.5f} eV,"
          f" exact peak={V0_eV*e:.5f} eV")
print(f"chain spacing = {spacing_nm:.2f} nm")
print(f"chain floor = {chain(cell/2)*V0_eV:.5f} eV")
print(f"chain ground level = {levels[0]*V0_eV:.5f} eV")
print(f"levels below V0 = {len(levels)}")
print(f"basis shift 64 to 128 waves = {basis_shift:.1e} eV")
print(f"chain dominant energy = {chain_peak*V0_eV:.5f} eV")
print(f"busiest level, independent hops = {levels[busiest]*V0_eV:.5f} eV")
print(f"its share of the flux = {share[busiest]:.3f}")
print(f"level spacing there = {gaps[busiest]*V0_eV:.5f} eV")
print(f"E* meets ground level at T = {T_ground:.1f} K")
print(f"transverse quantum, ring = {quantum_ring:.2f} eV")
print(f"transverse quantum, cage = {quantum_cage:.2f} eV")
print(f"raised barrier = {V0_up:.2f} eV, its T0 = {T0_up:.2f} K")
print(f"exact peak, raised barrier = {peak_up:.5f} eV")
print(f"tunnel exponent, raised barrier = {exponent_up:.3f}")
for f, e in zip(width_factors, peaks_width):
    print(f"a={a_nm*f:.2f} nm: T0={T0/f:.2f} K, exact peak={e:.5f} eV")
print(f"assumed friction/omega_b = {friction:.2f}")
print(f"crossover with friction = {T0*slowed:.2f} K")
print(f"unstable mode/omega_b: bath {unstable:.4f}, formula {slowed:.4f}")
print(f"kappa at 300 K, exact = {kappa_300:.4f}")
print(f"law at 4 K would give {V0_eV*(4/T0)**2:.6f} eV")
print("done: every assertion held")
```

Output:

```
barrier height V0 = 0.20 eV
barrier length a = 0.10 nm
hydrogen mass = 1.6735e-27 kg
barrier frequency omega_b = 6.1883e+13 rad/s
crossover temperature T0 = 75.23 K
A = V0/(k T0) = 30.851
alpha = 9.820
temperature T = 50.0 K
T/T0 = 0.6646
thermal energy kT = 0.004309 eV
dominant energy E* (law) = 0.08835 eV
exact integrand peak at T = 0.08835 eV
imaginary-time period hbar/kT = 152.8 fs
S/hbar at E* (quadrature) = 20.692
dlnP/dE * V0, wave equation = 46.419
V0/kT (classical exponent) = 46.418
A(2-T/T0) (tunnel exponent) = 41.198
local width sqrt(2kT E*) = 0.02759 eV
mean energy, formula = 0.09481 eV
mean energy, exact flux = 0.09465 eV
rms spread, formula = 0.02809 eV
rms spread, exact flux = 0.02781 eV
kappa, WKB formula = 2969.7
exact/WKB factor exp(2(A-c)) = 1.0833
kappa, exact = 3212.3
low edge T0/(2A) = 1.22 K
top edge 1/(2A) = 0.0162
Gaussian top edge sqrt(t/(2A)) = 0.1038
T/T0=0.02: V0(T/T0)^2=0.00008 eV, exact peak=0.00016 eV
T/T0=0.30: V0(T/T0)^2=0.01800 eV, exact peak=0.01800 eV
T/T0=0.50: V0(T/T0)^2=0.05000 eV, exact peak=0.05000 eV
T/T0=0.70: V0(T/T0)^2=0.09800 eV, exact peak=0.09800 eV
T/T0=0.90: V0(T/T0)^2=0.16200 eV, exact peak=0.16135 eV
T/T0=1.00: V0(T/T0)^2=0.20000 eV, exact peak=0.18078 eV
T/T0=2.00: V0(T/T0)^2=0.80000 eV, exact peak=0.19950 eV
chain spacing = 0.50 nm
chain floor = 0.01064 eV
chain ground level = 0.01753 eV
levels below V0 = 11
basis shift 64 to 128 waves = 1.4e-15 eV
chain dominant energy = 0.08884 eV
busiest level, independent hops = 0.08149 eV
its share of the flux = 0.246
level spacing there = 0.01755 eV
E* meets ground level at T = 22.3 K
transverse quantum, ring = 0.10 eV
transverse quantum, cage = 0.04 eV
raised barrier = 0.26 eV, its T0 = 85.77 K
exact peak, raised barrier = 0.08835 eV
tunnel exponent, raised barrier = 49.847
a=0.08 nm: T0=94.04 K, exact peak=0.05654 eV
a=0.12 nm: T0=62.69 K, exact peak=0.12722 eV
assumed friction/omega_b = 0.20
crossover with friction = 68.08 K
unstable mode/omega_b: bath 0.9060, formula 0.9050
kappa at 300 K, exact = 1.1235
law at 4 K would give 0.000565 eV
done: every assertion held
```
